\section*{Stress-free and strain-clamped permittivity of a piezoelectric insulator}

A first-principles calculation of the permittivity may hold the unit cell fixed while a field is applied. A capacitor measured at low frequency may let the cell deform. If the two results are compared as though they were the same quantity, a piezoelectric crystal appears to have an error in its computed permittivity where there is none. The opposite mistake is to add the correction for a free crystal to a film that its substrate holds in the plane. For the gallium nitride layer treated below, that would more than double the true correction. Both cases are settled by finding how much charge the field-induced strain brings to the electrodes.

The crystal is an insulator whose reference state has zero field and zero stress. It may have a spontaneous polarization, so strain, charge and voltage must be defined with some care. Let a material line element $d\mathbf X$ become $d\mathbf x=F\,d\mathbf X$, with $J=\det F$. The voltage drop along it is $\mathbf E\cdot F\,d\mathbf X=(F^{T}\mathbf E)\cdot d\mathbf X$. For an area element, equality of the deformed volume computed in two ways, $d\mathbf a\cdot F\,d\mathbf X=J\,d\mathbf A\cdot d\mathbf X$ for every $d\mathbf X$, gives $d\mathbf a=JF^{-T}d\mathbf A$. The electrode charge $\mathbf D\cdot d\mathbf a$ is therefore $(JF^{-1}\mathbf D)\cdot d\mathbf A$. Voltage per reference thickness and charge per reference area are thus the components of
\begin{equation}
\mathbf E^{0}=F^{T}\mathbf E,\qquad \mathbf D^{0}=JF^{-1}\mathbf D .
\end{equation}
These are what electrodes attached to the crystal register, and the permittivity is defined here as $\partial D^0_i/\partial E^0_j$ at zero field. SI units are used, so this is an absolute permittivity.

A rigid rotation changes neither the energy nor $\mathbf E^0$, so $F$ may be taken symmetric, $F=1+\eta$. The six strains are written $\eta_\alpha$ in Voigt order $xx,yy,zz,yz,xz,xy$, with engineering shears, for example $\eta_4=2\eta_{yz}$. Stress is positive in tension. At fixed temperature the free energy $A$ per reference volume changes through mechanical work and through the work $V\,dQ$ of the battery:
\begin{equation}
dA=\sigma_\alpha d\eta_\alpha+E^0_i\,dD^0_i .
\end{equation}
Repeated indices are summed. Since the voltage is the controlled quantity, define $W=A-E^0_iD^0_i$. Then
\begin{equation}
dW=\sigma_\alpha d\eta_\alpha-D^0_i\,dE^0_i .
\end{equation}

The ions inside the cell also move, and ``clamped'' refers to the cell, not to them. Let $u$ be their displacements, with the rigid translation of the whole lattice removed. To second order, before the ions relax,
\begin{equation}
\begin{aligned}
w={}&W_0-P_{s}\!\cdot\!E^0+\tfrac12u^TKu-u^T(\Lambda\eta+Z^TE^0)\\
&+\tfrac12\eta^T\bar C\eta-E^{0T}\bar e\,\eta-\tfrac12E^{0T}\varepsilon^\infty E^0 .
\end{aligned}
\end{equation}
Here $K$ is the force-constant matrix, $\Lambda$ gives the force per unit strain and $Z$ contains the dynamical charges, all per reference volume. The barred constants and $\varepsilon^\infty$ hold the ions fixed. There is no term linear in $\eta$ because the reference state is stress-free, and $P_s$ is its polarization. Setting $\partial w/\partial u=0$ gives $u=K^{-1}(\Lambda\eta+Z^TE^0)$. On substitution, the two terms containing $u$ combine to $-\frac12(\Lambda\eta+Z^TE^0)^TK^{-1}(\Lambda\eta+Z^TE^0)$. Expanding this product and collecting like terms yields
\begin{equation}
W=W_0-P_s\!\cdot\!E^0+\tfrac12\eta^TC\eta-E^{0T}e\,\eta-\tfrac12E^{0T}\varepsilon^\eta E^0,
\end{equation}
with
\begin{equation}
\begin{aligned}
C&=\bar C-\Lambda^TK^{-1}\Lambda,\\
e&=\bar e+ZK^{-1}\Lambda,\\
\varepsilon^\eta&=\varepsilon^\infty+ZK^{-1}Z^T .
\end{aligned}
\end{equation}
Ionic relaxation enters all three constants. Mixing a relaxed $e$ with an unrelaxed $C$ would describe neither possible experiment.

Differentiating $W$ gives the linear laws
\begin{align}
\sigma_\alpha&=\frac{\partial W}{\partial\eta_\alpha}=C_{\alpha\beta}\eta_\beta-e_{i\alpha}E^0_i,\\
D^0_i-P_{s,i}&=-\frac{\partial W}{\partial E^0_i}=e_{i\alpha}\eta_\alpha+\varepsilon^\eta_{ij}E^0_j .
\end{align}
The same $e$ appears in both because both come from one mixed derivative. It is the charge produced by strain at zero field and, with a minus sign, the stress produced by field at fixed strain. The stiffness $C$ belongs to fixed field, that is, to short-circuited electrodes.

If the cell is clamped, $\eta=0$ and the response is $\varepsilon^\eta$. If the crystal is free, $\sigma=0$. With the compliance $S=C^{-1}$, the first law then gives
\begin{equation}
\eta_\alpha=S_{\alpha\beta}e_{j\beta}E^0_j .
\end{equation}
Putting this strain into the second law gives $D^0_i-P_{s,i}=(\varepsilon^\eta_{ij}+e_{i\alpha}S_{\alpha\beta}e_{j\beta})E^0_j$. Hence
\begin{equation}
\boxed{\;\varepsilon^\sigma_{ij}-\varepsilon^\eta_{ij}=e_{i\alpha}S_{\alpha\beta}e_{j\beta}=d_{i\alpha}e_{j\alpha},\qquad d=eS\;}
\end{equation}
where $d$ gives strain per unit field at zero stress. Relative permittivities follow on division by $\varepsilon_0$. In Hartree units $\varepsilon_0=1/4\pi$, so their difference is $4\pi\,eSe^T$.

The sign of the correction follows from stability. For a given field let $v=e^TE^0$. The correction contributes $v^TSv$ to $E^{0T}\varepsilon E^0$, and
\begin{equation}
v^TSv=\max_\eta\left(2v^T\eta-\eta^TC\eta\right),
\end{equation}
because the bracket is stationary at $\eta=Sv$ and $C$ is positive definite in a stable crystal. The correction cannot be negative for any field direction, and it vanishes only when the field produces no piezoelectric stress. Allowing more strains to relax enlarges the set searched by the maximum, so a partly clamped crystal lies between the two limits. Inversion reverses $D$ and $E$ but not strain, so $e=0$ in a centrosymmetric crystal and the two permittivities coincide. This applies to monoclinic hafnia at zero field, but not to its polar phases.

A film on a thick, rigid substrate is the partly clamped case that matters in a gate stack. With the normal along axis 3, the in-plane strains $\eta_1,\eta_2,\eta_6$ are zero, while the stresses $\sigma_3,\sigma_4,\sigma_5$ on the free surface vanish. Let $f=(3,4,5)$. The stress law restricted to these components is $C_{ff}\eta_f=e_f^TE^0$, so
\begin{equation}
\varepsilon^{\rm film}-\varepsilon^\eta=e_f\,(C_{ff})^{-1}e_f^T .
\end{equation}
The block of the stiffness is inverted. The corresponding block of $S$ is not the same matrix, and using it in this formula gives in general neither the film correction nor the free one.

Spontaneous polarization brings in a further distinction. The vacuum part of $\mathbf D^0$ is proportional to the field, so its change with strain is of second order. The rest is $\mathbf P^0=JF^{-1}\mathbf P$, or $\mathbf P=F\mathbf P^0/J$. To first order, $F=1+\eta$ and $1/J=1-{\rm tr}\,\eta$ give
\begin{equation}
\delta P_i=\delta P^0_i+\eta_{ik}P_{s,k}-({\rm tr}\,\eta)P_{s,i} .
\end{equation}
The derivative of Cartesian $P$ with respect to strain is the improper tensor $e^{\rm imp}$, while $e$ above is the proper one. For polarization along axis 3, a strain $\eta_1$ leaves the second term zero and makes the third $-\eta_1P_3$, whereas for $\eta_3$ the two terms cancel. Thus $e^{\rm imp}_{31}=e_{31}-P_3$ and $e^{\rm imp}_{33}=e_{33}$.

The strain of a free crystal is still $Se^TE^0$, with the proper tensor, since it comes from the stress law. If the crystal deforms without rotating, so that $F$ stays symmetric, the difference in Cartesian susceptibility is therefore $e^{\rm imp}Se^T$, with one factor of each kind. A field-induced rotation turns the Cartesian $\mathbf P$ and can add a further term, which the electrode response does not contain. It depends on the branch of the polarization, which in a periodic crystal is fixed only up to a quantum $e_0\mathbf R/\Omega$, where $e_0$ is the elementary charge, $\mathbf R$ a lattice vector and $\Omega$ the cell volume. In $\mathbf P^0$ the same change of branch adds a constant, so the electrode response is unaffected.

The formulas were tested on a triclinic model crystal in Hartree units. Its lattice vectors are $(6,0,0)$, $(0.5,6.4,0)$ and $(0.3,-0.4,7)$. Ions of charge $\pm2$ are joined by anharmonic springs, and the positive ion is displaced from the cell centre by $(0.3,0.2,0.7)$. An electronic polarizability of 10 per cell is included. All springs are at their rest lengths in the reference state, so it is stress-free. Fields of $\pm10^{-5}$ were applied, the allowed variables were relaxed, and the charge was found from the flux of $\mathbf D$ through the deformed faces. The constants $e$ and $C$ came from separate calculations at zero field with strains of $\pm10^{-5}$.

For the $zz$ component the relative permittivity is 3.3616 with the cell clamped and 3.6616 with it free. The directly computed difference, 0.29999, agrees with $4\pi\,eSe^T$. Over the whole tensor the largest deviation is $6\times10^{-7}$ of the largest component. The field-induced stress and strain and the film formula also agree, to better than $10^{-6}$ on the same measure. The film value is 3.3756, so in this crystal most of the free correction is lost when the in-plane strains are held. With the displaced ion returned to the centre of inversion, the difference falls to $2\times10^{-7}$.

With symmetric $F$, the Cartesian $zz$ difference for the displaced crystal is $-0.656$ on one polarization branch and $-1.550$ on the next. These values agree with $e^{\rm imp}Se^T$, but neither is the change of capacitance, which is positive. They also depend on how the crystal is held. If axis 1 keeps its direction and the 1--2 plane keeps its orientation, they become $-0.772$ and $-1.665$, while the electrode permittivities do not change.

Gallium nitride has the hexagonal polar symmetry for which the result takes a short form. For a field $E$ along the $c$ axis, $v=(e_{31},e_{31},e_{33},0,0,0)E$. Subtracting the first two stress equations gives $(C_{11}-C_{12})(\eta_1-\eta_2)=0$, so $\eta_1=\eta_2$. Writing $\eta_1=d_{31}E$ and $\eta_3=d_{33}E$ leaves
\begin{align}
(C_{11}+C_{12})d_{31}+C_{13}d_{33}&=e_{31},\\
2C_{13}d_{31}+C_{33}d_{33}&=e_{33}.
\end{align}
With $\Delta=(C_{11}+C_{12})C_{33}-2C_{13}^2$, elimination gives
\begin{equation}
d_{31}=\frac{C_{33}e_{31}-C_{13}e_{33}}{\Delta},\quad
d_{33}=\frac{(C_{11}+C_{12})e_{33}-2C_{13}e_{31}}{\Delta}.
\end{equation}
The free correction is $2d_{31}e_{31}+d_{33}e_{33}$. Collecting terms,
\begin{equation}
\varepsilon^\sigma_{33}-\varepsilon^\eta_{33}=
\frac{(C_{11}+C_{12})e_{33}^2-4C_{13}e_{31}e_{33}+2C_{33}e_{31}^2}{\Delta}.
\end{equation}
For a field in the basal plane only one shear is driven, and the correction is $e_{15}^2/C_{44}$. For a $c$-axis film in a normal field it is $e_{33}^2/C_{33}$.

Consider a 20 nm insulating GaN layer between a metal gate at least 10 $\mu$m wide and a thick $n$-type GaN substrate, with no misfit strain. The substrate is no stiffer than the layer, but under so wide a gate it still holds the field-induced in-plane strains close to zero. Under a gate only a few times wider than the layer is thick, the film formula would not be reliable. Rough typical constants are $C_{11}=370$, $C_{12}=145$, $C_{13}=105$ and $C_{33}=400$ GPa, with $e_{31}=-0.40$ and $e_{33}=0.70$ C/m$^2$. The clamped relative permittivity is taken as 10.0. Then $\Delta=515\times400-2\times105^2=183950$ GPa$^2$, and
\begin{align}
d_{31}&=\frac{-160-73.5}{183950}\ \frac{\rm C/m^2}{\rm GPa}=-1.27\ {\rm pm/V},\\
d_{33}&=\frac{360.5+84}{183950}\ \frac{\rm C/m^2}{\rm GPa}=2.42\ {\rm pm/V}.
\end{align}
The free correction is $(1.02+1.69)\times10^{-12}$ F/m. Divided by $\varepsilon_0=8.854\times10^{-12}$ F/m, this is 0.31, or 3.1\% of the clamped value. For the film, $0.70^2/(400\times10^9)=1.23\times10^{-12}$ F/m, which is 0.14, or 1.4\%. The relative permittivities are thus 10.0 clamped, 10.14 for the film and 10.31 free.

The film capacitance is 0.449 $\mu$F/cm$^2$, against 0.443 $\mu$F/cm$^2$ with all strains clamped. The equivalent oxide thickness, referred to a relative permittivity of 3.9, falls from $3.9\times20/10.0=7.80$ nm to 7.69 nm. At 0.5 MV/cm the film strain is $e_{33}E/C_{33}=8.8\times10^{-5}$. Though small, it is proportional to the field, and so is the charge it produces. The improper $e_{31}$ depends on the polarization branch; if $P_3$ is set to $-0.03$ C/m$^2$ for illustration, it is $-0.37$ C/m$^2$. Using improper constants in both factors would give a free correction of 0.29 instead of 0.31.

Of the neglected effects estimated here for this stack, the imperfect screening in the substrate electrode is the largest. A substrate with $10^{19}$ electrons per cm$^3$ screens over about 1.8 nm in a zero-temperature Thomas--Fermi estimate, and over slightly more at 300 K. Added in series with the layer, this length lowers the capacitance by about 8\%, several times the film correction. This linear estimate assumes that the electrons stay out of the layer, although no barrier separates layer and substrate here. Classical self-consistent band bending at 300 K gives a loss of about 12\% at 0.5 MV/cm, where the substrate is partly depleted. Below about 0.2 MV/cm electrons spill into the layer and the capacitance exceeds the geometric value. An absolute capacitance therefore cannot reveal the piezoelectric part unless the electrode contribution is separated. The piezoelectric constants are themselves uncertain: an $e_{33}$ larger by 20\% would raise the film correction by 44\%, because it enters squared. Published values spread more widely than this, and $e_{33}=1.0$ C/m$^2$ would double the correction.

Other rough estimates are smaller. Background donors at $10^{16}$ cm$^{-3}$ carry 0.7\% of the electrode charge at 0.5 MV/cm, and the Maxwell stress is 0.3\% of the piezoelectric stress. A temperature change of 100 K may shift the permittivity by about 1\%, comparable with the film correction. For an ideal 1 eV barrier at the emitting electrode and 1 V across the layer, emission over the barrier and tunnelling at the Fermi level would by themselves give a loss tangent of a few times $10^{-9}$ at 1 MHz. Thermally assisted tunnelling at the energies in between exceeds both; a WKB estimate raises the current about eightfold and this loss tangent to a few times $10^{-8}$. With a 1 eV barrier this field is close to zero bias, where the conductance of the metal--semiconductor diode formed by the stack is larger still and gives a few times $10^{-7}$. Leakage through defects is not included. The field is about one sixth of a rough breakdown field of 3 MV/cm. The remaining field dependence of the material constants has not been estimated, so the linear result is a zero-field value. In this stack zero field is not zero bias: a 1 eV barrier at the metal leaves a built-in field of about 0.5 MV/cm, and removing it by forward bias lets electrons from the substrate enter the layer.

Frequency decides which mechanical condition applies. The free value requires a frequency well below the acoustic resonances of the whole crystal. The clamped value requires one too high for the cell to deform, yet below the optical phonons, so that the ions still follow. For the film, inertia begins to matter near $v/(2\pi t)$, with $v$ the sound velocity and $t$ the thickness. This is about 64 GHz here if the mass of the gate is ignored; the piezoelectric part departs from the film value by about 5\% at 25 GHz and 30\% at 64 GHz. A metal gate adds inertia, and one of 100 nm of gold brings the first noticeable departures from the film value below 10 GHz. The film value holds at frequencies well below these departures, and the clamped value is approached only well above 64 GHz. A 0.5 mm substrate has its own thickness resonance near 8 MHz, but this hardly changes the normal strain of the film, which lies at a free surface and is far thinner than the wavelength. Under the gold gate, high overtones of a low-loss substrate can give narrow peaks of a few percent of the piezoelectric part near 1 GHz. Lateral and bending modes of the substrate are not included in this estimate.

Thermal conditions must also match. The derivation used fixed temperature; at fixed entropy the same steps hold with adiabatic constants throughout. For this GaN layer a rough estimate of the isothermal minus adiabatic relative permittivity is $3\times10^{-4}$, far below the mechanical correction. The numerical check contains the input values for most of these estimates; the gate-width, band-bending, thermally assisted tunnelling and frequency-dependent acoustic figures are not computed in it.

\section*{Values computed for the example and the checks}
\begin{verbatim}
MODEL CRYSTAL (relative permittivity, zz)
clamped: 3.361643
film: 3.375562
stress-free: 3.661634
free - clamped, direct: 0.2999909
free - clamped, e S e: 0.2999908
largest relative error, theorem: 6e-07
same, field-induced stress: 1e-08
same, field-induced strain: 8.5e-08
same, film formula: 7.5e-08
Cartesian difference, branch 0: -0.65646
Cartesian difference, branch 1: -1.5502
centrosymmetric difference: 1.9e-07
GaN LAYER (rough typical inputs)
C11 C12 C13 C33 C44: 370 145 105 400 105 GPa
e31 e33 e15: -0.40 0.70 -0.30 C/m2
clamped eps33, eps11: 10.0, 9.0
thickness, field: 20 nm, 0.5 MV/cm
d31, d33: -1.269, 2.416 pm/V
free - clamped eps33: 0.3057
free - clamped eps11: 0.09681
film - clamped eps33: 0.1384
film eps33, free eps33: 10.138, 10.306
free eps11: 9.097
film shift / clamped eps33: 1.38 %
free shift / clamped eps33: 3.06 %
clamped capacitance: 0.4427 uF/cm2
film capacitance: 0.4488 uF/cm2
clamped oxide-equivalent thickness: 7.8 nm
film oxide-equivalent thickness: 7.694 nm
film normal strain at field: 8.75e-05
free normal strain at field: 0.000121
spontaneous polarization (rough): -0.03 C/m2
eps33 shift with improper e twice: 0.289
NEGLECTED EFFECTS (rough estimates)
electrode, background donors: 1e+19, 1e+16 cm-3
electrode screening length: 1.78 nm
capacitance lost to screening: 8.16 %
donor charge / electrode charge: 0.71 %
Maxwell stress / piezo stress: 0.32 %
field / rough 3 MV/cm breakdown: 0.17
thermionic leakage, 1 eV barrier: 3.1e-09 A/cm2
tunnel leakage, 1 eV barrier: 5.6e-21 A/cm2
leakage loss tangent at 1 MHz: 2.5e-09
eps change, 100 K at 1e-4 per K: 1 %
isothermal - adiabatic eps33: 0.00028
film acoustic crossover v/(2 pi t): 64 GHz
0.5 mm substrate resonance v/(2L): 8.1 MHz
\end{verbatim}
